# Exchange and correlation energies of neutral atoms at large Z: a numerical check

```python
# Neutral nonrelativistic atoms, Z -> infinity, Hartree atomic units. Under test:
#  E_x -> -A_x Z^(5/3), A_x = c_x (4 pi a^3)^(-1/3) int chi^2 dx, E_x(LDA)/E_x(Fock) -> 1
#  E_c -> -A_c Z ln Z,  A_c = 2 c0/3, c0 = (1 - ln 2)/pi^2
# chi: Thomas-Fermi (TF) function, r = a Z^(-1/3) x, a = (3 pi/4)^(2/3)/2, B = -chi'(0),
# c_x = (3/4)(3/pi)^(1/3), kF = (3 pi^2 n)^(1/3), ks^2 = 4 kF/pi, s and t reduced gradients,
# g(z,u): Lindhard function, z = q/(2 kF), u = omega/(q kF); eps_c -> c0 ln rs - c1.
import numpy as np
from numpy import pi, log, sqrt, exp
from scipy.integrate import solve_ivp, quad
from scipy.linalg import eigh, toeplitz
from scipy.special import spherical_jn, eval_legendre
from scipy.constants import physical_constants
from sympy.physics.wigner import wigner_3j
from pyscf import gto, dft, scf
from pyscf.dft import libxc
scf.hf.MUTE_CHKFILE = True
eV = physical_constants['Hartree energy in eV'][0]
a = 0.5*(3*pi/4)**(2/3); cx = 0.75*(3/pi)**(1/3); c0 = (1-log(2))/pi**2; Ac = 2*c0/3

def gl(lo, hi, panels, order=16):
    x, w = np.polynomial.legendre.leggauss(order)
    e = np.linspace(lo, hi, panels+1); d = (e[1]-e[0])/2
    return ((e[:-1]+d)[:, None]+d*x).ravel(), np.tile(d*w, panels)
def lda(code, n): return libxc.eval_xc(code, np.atleast_1d(n), spin=0, deriv=1)[0]
def pbe_c(n, dn):
    return libxc.eval_xc(',GGA_C_PBE', np.array([n, 0*n, 0*n, dn]), spin=0, deriv=1)[0]

# ---- TF function: inward integration in tau = sqrt(x), then the scaling chi -> L^3 chi(L x)
rhs = lambda tau, y: [2*tau*y[1], 2*max(y[0], 0.0)**1.5]
p = (sqrt(73)-7)/2; x0 = 1e8
sol = solve_ivp(rhs, [sqrt(x0), 0], [144/x0**3*(1-x0**-p), 144/x0**4*(-3+(3+p)*x0**-p)],
                method='DOP853', rtol=1e-12, atol=1e-60, dense_output=True)
L = sol.y[0, -1]**(-1/3); B = -L**4*sol.y[1, -1]
chi = lambda x: L**3*sol.sol(sqrt(L*x))[0]
dchi = lambda x: L**4*sol.sol(sqrt(L*x))[1]
ev0 = lambda t, y: y[0]
ev1 = lambda t, y: y[1]
ev0.terminal = True; ev1.terminal = True
lo, hi = 1.5, 1.7
for _ in range(30):   # outward shooting as a second road to B
    mid = (lo+hi)/2
    o = solve_ivp(rhs, [0, 30], [1, -mid], method='DOP853', rtol=1e-11, atol=1e-13, events=[ev0, ev1])
    if len(o.t_events[0]): hi = mid
    else: lo = mid
assert abs(lo-B) < 1e-7
dy = 0.05; X = exp(np.arange(-40, 12, dy)); C = chi(X)
norm = dy*np.sum(C**1.5*X**1.5); vir = dy*np.sum(C**2.5*X**0.5); M2 = dy*np.sum(C**2*X)
assert abs(norm-1) < 1e-8 and abs(vir-5*B/7) < 1e-7
def tf(x, Z):
    c = chi(x); n = Z**2/(4*pi*a**3)*(c/x)**1.5
    return a*Z**(-1/3)*x, n, 1.5*n*(dchi(x)/c-1/x)*Z**(1/3)/a
for x in (0.1, 1.0, 5.0):   # TF equation with the Hartree potential from quadrature
    r, n, _ = tf(x, 56)
    f = lambda y, k: (lambda q: 4*pi*q[0]**k*q[1])(tf(exp(y), 56))
    vH = quad(f, log(x)-30, log(x), args=(3,), epsrel=1e-11, limit=200)[0]/r \
        + quad(f, log(x), log(x)+12, args=(2,), epsrel=1e-11, limit=200)[0]
    assert abs(0.5*(3*pi**2*n)**(2/3)/(56/r-vH)-1) < 1e-6
print(f"a = {a:.6f}, 4 pi a^3 = {4*pi*a**3:.5f}, c_x = {cx:.6f} (dimensionless)")
print(f"B = {B:.7f}, 5B/7 = {5*B/7:.7f}, int chi^2.5 x^-0.5 = {vir:.7f}")

# ---- Dirac exchange from the Fermi-sphere density matrix
kF = 1.3; n = kF**3/(3*pi**2)
for u in (0.5, 2.0, 7.0):
    gam = quad(lambda k: k*np.sin(k*u)/u, 0, kF)[0]/pi**2
    assert abs(gam-3*n*spherical_jn(1, kF*u)/(kF*u)) < 1e-12
yy, ww = gl(0, 2000, 1000); J = np.sum(ww*spherical_jn(1, yy)**2/yy)+1/(4*2000.**2)
ex = -pi*n*n*9*J/kF**2
assert abs(ex/(-cx*n**(4/3))-1) < 1e-7 and abs(ex/(n*lda('LDA_X,', n)[0])-1) < 1e-7
Ax = cx*(4*pi*a**3)**(-1/3)*M2
Xm = X[X > 1e-9]
r, n, _ = tf(Xm, 1000.)
assert abs(dy*np.sum(4*pi*r**3*n*lda('LDA_X,', n))/(-Ax*1000**(5/3))-1) < 1e-7
print(f"int j1^2/y dy = {J:.7f}; int chi^2 dx = {M2:.7f}; A_x = {Ax:.6f} hartree")
mu = 10/81
def gea(Z):   # gradient term per electron, TF density outside r = 1/Z
    def f(y):
        r, n, dn = tf(exp(y), Z); s = dn/(2*(3*pi**2*n)**(1/3)*n)
        return 4*pi*r**3*cx*n**(4/3)*s*s
    return -mu*quad(f, log(Z**(-2/3)/a), 10, limit=200)[0]/Z
sl = (gea(1e12)-gea(1e9))/log(1e3); Bg = 3*mu/(4*pi**2)
assert abs(sl/(-Bg)-1) < 1e-3
print(f"gradient term: d(E/Z)/dlnZ = {sl:.6f}, -3mu/(4pi^2) = {-Bg:.6f} hartree")

# ---- ring sum of the uniform gas
def g_closed(z, u):
    return 0.5+(1-z*z+u*u)/(8*z)*np.log1p(4*z/((1-z)**2+u*u)) \
        - u/2*(np.arctan((1+z)/u)+np.arctan((1-z)/u))
def g_def(z, u, panels=2):
    y, w = gl(0, 1, panels); z = z[..., None]; u = u[..., None]
    return 0.5*np.sum(w*(1-y*y)*(u*u+z*z-y*y)/((u*u+(z+y)**2)*(u*u+(z-y)**2)), -1)
zt = np.array([0.01, 0.5, 1.0, 2.5]); ut = np.array([0.8, 0.3, 0.5, 1.5])
assert np.allclose(g_closed(zt, ut), g_def(zt, ut, 20), rtol=1e-10, atol=0)
dz, du = 0.1, 0.15
z1 = exp(-18+dz*np.arange(241)); u1 = exp(-12+du*np.arange(161))
Zg, Ug = np.meshgrid(z1, u1, indexing='ij')
G = np.where((Ug > 1) | (Zg > 3), g_def(Zg, Ug), g_closed(Zg, Ug))
def shells(kF):   # correlation energy per electron per unit ln q
    w = G/(pi*kF*Zg**2); ws = np.minimum(w, 1e-3)
    F = np.where(w < 1e-3, ws*ws*(-0.5+ws/3-ws*ws/4), np.log1p(w)-w)
    return 12*kF**2/pi*z1**4*(F@u1)*du
kf = lambda rs: (9*pi/4)**(1/3)/rs
rpa = lambda rs: dz*np.sum(shells(kf(rs)))
ph, wp = gl(0, pi/2, 4); IR = np.sum(wp*(1-ph/np.tan(ph))**2/np.sin(ph)**2)
assert abs(IR-pi*(1-log(2))/3) < 1e-10
assert abs(rpa(2.0)-lda(',LDA_C_PW_RPA', 3/(4*pi*8))[0]) < 1e-3   # accuracy of the fit
c0n = (rpa(1e-4)-rpa(1e-6))/log(100); assert abs(c0n-c0) < 2e-5
kap = lambda rs: (pi*kf(rs))**-0.5   # ks/(2 kF)
plat = shells(kf(1e-8))[np.argmin(abs(log(z1/sqrt(kap(1e-8)))))]
assert abs(plat/(-2*c0)-1) < 1e-2
print(f"int R^2 du = {IR:.6f}; c0 = {c0:.6f}, ring-sum slope = {c0n:.6f} hartree")
print(f"shell plateau at rs=1e-8: {plat:.5f}, -2c0 = {-2*c0:.5f} hartree per ln q")
r1 = 1e-8; r2 = r1*exp(4.0)   # cutoffs move by whole grid steps between these two
cut = lambda rs, zc: dz*np.sum(shells(kf(rs))[z1 > zc])
for lam in (1.0, 3.0):
    sc = (cut(r2, lam*kap(r2))-cut(r1, lam*kap(r1)))/4
    assert abs(sc/c0-1) < 2e-3
    print(f"cut q<{lam:.0f} ks: slope {sc:.6f}, shift {cut(r1, lam*kap(r1))-rpa(r1):+.5f} hartree")
sh = (cut(r2, sqrt(kap(r2)))-cut(r1, sqrt(kap(r1))))/4
assert abs(sh/(c0/2)-1) < 1e-2
print(f"cut q<sqrt(2 kF ks): slope {sh:.6f}, c0/2 = {c0/2:.6f} hartree")
c1r = c0*log(1e-6)-rpa(1e-6); c1p = c0*log(1e-8)-lda(',LDA_C_PW_MOD', 3/(4*pi*1e-24))[0]
lnrs = dy*np.sum(C**1.5*X**1.5*log(3**(1/3)*a*sqrt(X/C)))
Br, Bp = c0*lnrs-c1r, c0*lnrs-c1p
Xc = exp(np.arange(-11.5, 7.01, 0.2))
def ec_rpa(Z):
    r, n, _ = tf(Xc, Z)
    return 0.2*np.sum(4*pi*r**3*n*np.array([rpa((3/(4*pi*v))**(1/3)) for v in n]))/Z
def ec_fun(Z):
    r, n, dn = tf(Xm, Z); W = dy*4*pi*r**3*n/Z
    return np.sum(W*lda(',LDA_C_PW_MOD', n)), np.sum(W*pbe_c(n, dn))
e6, e8 = ec_rpa(1e6), ec_rpa(1e8); (l6, p6), (l8, p8) = ec_fun(1e6), ec_fun(1e8)
for lo_, hi_ in ((e6, e8), (l6, l8), (p6, p8)): assert abs((hi_-lo_)/log(100)+Ac) < 1e-4
assert abs(e8+Ac*log(1e8)-Br) < 5e-5 and abs(l8+Ac*log(1e8)-Bp) < 5e-5
beta = 0.06672455060314922   # PBE parameter; its gamma equals c0
r, n, dn = tf(Xm, 1.0); t2 = dn**2/(4*n*n*4*(3*pi**2*n)**(1/3)/pi)
dB = dy*np.sum(4*pi*r**3*n*c0*np.log1p(beta/c0*t2))
assert abs(p8-l8-dB) < 1e-4 and abs(p6-l6-dB) < 5e-4
print(f"A_c = {Ac:.6f}; TF slopes -d(Ec/Z)/dlnZ (Z=1e6..1e8): RPA {(e6-e8)/log(100):.6f},")
print(f"   PW92 {(l6-l8)/log(100):.6f}, PBE {(p6-p8)/log(100):.6f} hartree")
print(f"<ln(Z^(2/3) rs)> = {lnrs:.5f}; c1: RPA {c1r:.5f}, PW92 {c1p:.5f} hartree")
print(f"order-Z term: RPA {Br:.5f}, PW92 {Bp:.5f}, PBE-PW92 {dB:.5f}, PBE {Bp+dB:.5f} hartree")

# ---- atoms: u(r) = sqrt(r) f(ln r) on a sinc grid, exchange-only LDA, Fock exchange on top
h = 0.1; NM = 240; ii = np.arange(NM); sg = (-1.0)**ii[1:]
T = toeplitz(np.r_[pi**2/6, sg/ii[1:]**2])/h**2
D1 = toeplitz(np.r_[0, sg/ii[1:]], np.r_[0, -sg/ii[1:]])/h
th, wt = gl(0, pi, 200); Cm = np.cos(np.outer(ii, th))
K = [toeplitz(Cm@(wt*(2*k+1)/((k+.5)**2+th**2/h**2))/pi) for k in range(9)]
xm, wm = np.polynomial.legendre.leggauss(20); P = [eval_legendre(l, xm) for l in range(9)]
ang = {(l, k, j): 0.5*np.sum(wm*P[l]*P[k]*P[j])
       for l in range(5) for j in range(5) for k in range(abs(l-j), l+j+1, 2)}
for (l, k, j), v in ang.items(): assert abs(v-float(wigner_3j(l, k, j, 0, 0, 0)**2)) < 1e-13
grid = lambda Z: 1e-6/Z*exp(h*np.arange(int(log(5e7*Z)/h)+2))
def orbitals(Z, counts, w, r):   # potential (w - Z)/r; shifted and inverted eigenproblem
    out = []; sig = -0.6*Z*Z
    for l, nl in enumerate(counts):
        i0 = 0 if l == 0 else 60
        q = r[i0:]; M = len(q)
        A = T[:M, :M]+np.diag(0.5*(l+.5)**2+q*(w[i0:]-Z)-sig*q*q); d = np.diag(A)**-0.5
        lam, V = eigh(np.diag((q*d)**2), A*np.outer(d, d), subset_by_index=[M-nl, M-1])
        for j in range(nl-1, -1, -1):
            f = np.zeros(len(r)); f[i0:] = d*V[:, j]; f /= sqrt(h*np.sum((r*f)**2))
            out.append((l, sig+1/lam[j], f))
    return out
def fock(orb, r):
    N = len(r); E = 0
    for i, (l, _, f) in enumerate(orb):
        for j, (l2, _, f2) in enumerate(orb[:i+1]):
            s = r**1.5*f*f2
            for k in range(abs(l-l2), l+l2+1, 2):
                E -= (1 if i == j else 2)*(2*l+1)*(2*l2+1)*ang[l, k, l2]*h*(s@(K[k][:N, :N]@s))
    return E
r = grid(10); hy = orbitals(10, [2, 1], 0*r, r)
assert np.allclose([o[1] for o in hy], [-50, -12.5, -12.5], rtol=2e-5)   # wall at 1e-6/Z
assert abs(fock(hy[:1], r)/(-6.25)-1) < 2e-5
def atom(Z, counts):
    r = grid(Z); N = len(r); w = np.minimum(Z*(1-chi(r*Z**(1/3)/a)), Z-1.0)
    ws, Rs = [], []; damp = exp(-r/8)
    for it in range(100):
        orb = orbitals(Z, counts, w, r)
        rho = sum(2*(2*l+1)*r*f*f for l, _, f in orb); n = rho/(4*pi*r*r)
        vH = K[0][:N, :N]@(rho*sqrt(r))/sqrt(r)
        R = r*(vH-(3*n/pi)**(1/3))-w
        if h*np.sum(rho*abs(R)) < 1e-9*Z*Z: break
        wb, Rb = w, R
        if ws:
            dR = np.array([R-q for q in Rs]).T; dW = np.array([w-q for q in ws]).T
            c = np.linalg.lstsq(dR*damp[:, None], R*damp, rcond=1e-10)[0]
            wb, Rb = w-dW@c, R-dR@c
        ws, Rs = (ws+[w])[-7:], (Rs+[R])[-7:]; w = wb+0.35*Rb
    else: raise AssertionError('no SCF convergence')
    assert abs(h*np.sum(rho*r)-Z) < 1e-8*Z and max(o[1] for o in orb) < 0
    Tk = sum(2*(2*l+1)*e for l, e, _ in orb)-h*np.sum(rho*(w-Z))
    xl = -cx*h*np.sum(4*pi*r**3*n**(4/3))
    V = -Z*h*np.sum(rho)+0.5*h*np.sum(rho*vH*r)+xl
    assert abs(2*Tk+V) < 2e-5*Tk   # virial theorem
    dn = (sum(4*(2*l+1)*f*(D1[:N, :N]@f) for l, _, f in orb)/(4*pi*r)-n)/r
    cl = h*np.sum(rho*r*lda(',LDA_C_PW_MOD', n)); cp = h*np.sum(rho*r*pbe_c(n, dn))
    return Tk+V, xl, fock(orb, r), cl, cp
conf = {4: [2], 12: [3, 1], 20: [4, 2], 38: [5, 3, 1], 56: [6, 4, 2], 88: [7, 5, 3, 1],
        120: [8, 6, 4, 2], 170: [9, 7, 5, 3, 1], 220: [10, 8, 6, 4, 2]}
res = {Z: atom(Z, c) for Z, c in conf.items()}
bas = [[0, [0.02*2.0**i, 1.0]] for i in range(25)]+[[1, [0.05*2.2**i, 1.0]] for i in range(12)]
mol = gto.M(atom='Mg 0 0 0', basis={'Mg': bas}, verbose=0)   # Z = 12 member of the series
mf = dft.RKS(mol); mf.xc = 'LDA_X,'; mf.chkfile = None
mf.grids.atom_grid = (150, 50); mf.grids.prune = None
Eg = mf.kernel(); dm = mf.make_rdm1(); xg = -0.25*np.einsum('ij,ji', dm, mf.get_k(mol, dm))
assert mf.converged and abs(Eg/res[12][0]-1) < 1e-4 and abs(xg/res[12][2]-1) < 3e-4   # basis error
print(f"Z=12 grid/Gaussian: E {res[12][0]:.4f}/{Eg:.4f}, Fock Ex {res[12][2]:.4f}/{xg:.4f} hartree")
print("Z, Ex LDA, Ex Fock (hartree), ratio, -LDA/Z^(5/3), -Fock/Z^(5/3), gap/Z")
Zs = np.array(list(conf), float)
xl = np.array([res[Z][1] for Z in conf]); xf = np.array([res[Z][2] for Z in conf])
for Z, b, c in zip(Zs, xl, xf):
    print(f"{Z:4.0f} {b:10.3f} {c:10.3f} {b/c:.4f} {-b/Z**(5/3):.4f} {-c/Z**(5/3):.4f} {(c-b)/Z:.4f}")
assert np.all(np.diff(xl/xf) > 0) and np.all(xl/xf < 1)
assert np.all(np.diff(((xl-xf)/Zs**(4/3))[1:]) < 0)
assert np.all(abs(-xl/Zs**(5/3)/Ax-1)[Zs >= 56] < 0.02)   # shell oscillations ~1 per cent
A0 = np.polyfit(Zs[1:]**(-2/3), -xf[1:]/Zs[1:]**(5/3), 1)
assert abs(A0[1]/Ax-1) < 0.02
gs = np.polyfit(log(Zs[1:]), ((xl-xf)/Zs)[1:], 1); assert gs[0] > Bg
print(f"fit Z>=12: -Fock/Z^(5/3) = {A0[1]:.4f} + {A0[0]:.3f} Z^(-2/3) hartree")
print(f"fit Z>=12: -gap/Z = {gs[0]:.4f} ln Z + {gs[1]:.4f} hartree")

# ---- worked example: Ba
Z = 56; E, bl, bf, cl, cp = res[Z]
r, n, dn = tf(1.0, Z); k = (3*pi**2*n)**(1/3); ks = sqrt(4*k/pi)
print(f"Ba: Z = {Z}, Z^(1/3) = {Z**(1/3):.4f}, Z^(5/3) = {Z**(5/3):.2f}, ln Z = {log(Z):.4f}")
print(f"Ba x=1: chi = {chi(1.0):.5f}, chi' = {dchi(1.0):.5f}, r = {r:.4f} bohr, n = {n:.3f} bohr^-3")
print(f"Ba x=1: kF = {k:.3f}, ks = {ks:.3f} bohr^-1, rs = {(3/(4*pi*n))**(1/3):.4f} bohr")
print(f"Ba x=1: s = {abs(dn)/(2*k*n):.4f}, t = {abs(dn)/(2*ks*n):.4f}")
print(f"Ba total energy, exchange-only LDA = {E:.3f} hartree")
lead = -Ax*Z**(5/3); lc = -Ac*Z*log(Z)
print(f"Ba -A_x Z^(5/3) = {lead:.2f} hartree = {lead*eV:.0f} eV")
print(f"Ba Ex LDA = {bl:.2f} hartree; Ex Fock = {bf:.2f} hartree = {bf*eV:.0f} eV")
print(f"Ba errors vs Fock: asymptote {100*(lead/bf-1):.1f} %, LDA {100*(bl/bf-1):.1f} %")
print(f"Ba -A_c Z ln Z = {lc:.3f} hartree = {lc*eV:.1f} eV")
print(f"Ba two-term forms: PW92 {lc+Bp*Z:.3f}, PBE {lc+(Bp+dB)*Z:.3f} hartree")
print(f"Ba on SCF density: Ec PW92 = {cl:.3f}, Ec PBE = {cp:.3f} hartree")
print(f"Ba ratio of -A_c Z ln Z to PW92 {lc/cl:.3f}, to PBE {lc/cp:.3f}")
assert abs(lead/bf-1) < 0.06 and abs(lc/cl-1) < 0.25 and cl < cp < 0
print("checks complete")
```

It prints:

```
a = 0.885341, 4 pi a^3 = 8.72052, c_x = 0.738559 (dimensionless)
B = 1.5880710, 5B/7 = 1.1343364, int chi^2.5 x^-0.5 = 1.1343364
int j1^2/y dy = 0.2500000; int chi^2 dx = 0.6154347; A_x = 0.220827 hartree
gradient term: d(E/Z)/dlnZ = -0.009382, -3mu/(4pi^2) = -0.009382 hartree
int R^2 du = 0.321336; c0 = 0.031091, ring-sum slope = 0.031089 hartree
shell plateau at rs=1e-8: -0.06218, -2c0 = -0.06218 hartree per ln q
cut q<1 ks: slope 0.031090, shift +0.04162 hartree
cut q<3 ks: slope 0.031090, shift +0.10006 hartree
cut q<sqrt(2 kF ks): slope 0.015544, c0/2 = 0.015545 hartree
A_c = 0.020727; TF slopes -d(Ec/Z)/dlnZ (Z=1e6..1e8): RPA 0.020722,
   PW92 0.020717, PBE 0.020717 hartree
<ln(Z^(2/3) rs)> = 1.35599; c1: RPA 0.07109, PW92 0.04664 hartree
order-Z term: RPA -0.02893, PW92 -0.00448, PBE-PW92 0.04388, PBE 0.03939 hartree
Z=12 grid/Gaussian: E -198.2483/-198.2481, Fock Ex -15.8836/-15.8835 hartree
Z, Ex LDA, Ex Fock (hartree), ratio, -LDA/Z^(5/3), -Fock/Z^(5/3), gap/Z
   4     -2.278     -2.623 0.8685 0.2260 0.2602 -0.0862
  12    -14.535    -15.884 0.9151 0.2311 0.2525 -0.1124
  20    -32.523    -35.099 0.9266 0.2207 0.2382 -0.1288
  38    -96.246   -101.752 0.9459 0.2241 0.2369 -0.1449
  56   -180.149   -188.909 0.9536 0.2198 0.2305 -0.1564
  88   -386.365   -401.127 0.9632 0.2219 0.2304 -0.1677
 120   -641.100   -662.208 0.9681 0.2196 0.2268 -0.1759
 170  -1153.127  -1184.516 0.9735 0.2210 0.2271 -0.1846
 220  -1760.510  -1802.436 0.9767 0.2196 0.2248 -0.1906
fit Z>=12: -Fock/Z^(5/3) = 0.2211 + 0.154 Z^(-2/3) hartree
fit Z>=12: -gap/Z = 0.0267 ln Z + 0.0477 hartree
Ba: Z = 56, Z^(1/3) = 3.8259, Z^(5/3) = 819.68, ln Z = 4.0254
Ba x=1: chi = 0.42401, chi' = -0.27399, r = 0.2314 bohr, n = 99.288 bohr^-3
Ba x=1: kF = 14.325, ks = 4.271 bohr^-1, rs = 0.1340 bohr
Ba x=1: s = 0.3724, t = 1.2493
Ba total energy, exchange-only LDA = -7874.721 hartree
Ba -A_x Z^(5/3) = -181.01 hartree = -4926 eV
Ba Ex LDA = -180.15 hartree; Ex Fock = -188.91 hartree = -5140 eV
Ba errors vs Fock: asymptote -4.2 %, LDA -4.6 %
Ba -A_c Z ln Z = -4.672 hartree = -127.1 eV
Ba two-term forms: PW92 -4.923, PBE -2.466 hartree
Ba on SCF density: Ec PW92 = -5.354, Ec PBE = -3.005 hartree
Ba ratio of -A_c Z ln Z to PW92 0.873, to PBE 1.555
checks complete
```
